# Surface strain above a buried dilational wire: a numerical check

```python
"""
Surface strain above a buried, infinitely long dilational wire.

Result under test (isotropic half-space z > 0, free surface z = 0,
thin wire with the same elastic constants as the half-space):
    strain_xx(x) = 2 (1+nu) e0 A / pi * (d^2 - x^2) / (x^2 + d^2)^2
so the overhead strain falls as 1/d^2 and the sign changes at |x| = d.

nu : Poisson ratio            e0 : stress-free dilation (misfit) of the wire
A  : cross-section area       d  : depth of the wire axis
x  : lateral distance         V  : volume of a point dot used for comparison
Lengths are in nm, energies in eV.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 30

# ---------- example parameters (round, rough regime of InAs in GaAs) ----------
nu, e0 = 0.3, 0.07
width, height, depth = 12.0, 2.0, 20.0
length = 300.0
young_gpa, temperature, pair_volume = 85.0, 770.0, 0.05
soft_ratio = 0.6
C11, C12, C44 = 120.0, 55.0, 60.0
area = width * height
dot_volume = width * width * height


def wire_strain(x, d, A=area):
    return 2*(1 + nu)*e0*A/np.pi*(d*d - x*x)/(x*x + d*d)**2


def dot_trace(rho, d, V=dot_volume):
    return (1 + nu)*e0*V/np.pi*(2*d*d - rho**2)/(rho**2 + d*d)**2.5


# ---------- source strength from matching at the inclusion edge ----------
def edge_strain(dim, stiffness_ratio=1.0):
    """Total radial strain inside a cylinder (dim 2) or sphere (dim 3)."""
    mu = 1.0
    lam = 2*mu*nu/(1 - 2*nu)
    mu_in, lam_in = stiffness_ratio*mu, stiffness_ratio*lam
    # unknowns: inner strain, outer amplitude divided by radius**dim
    matrix = [[1.0, -1.0],
              [dim*lam_in + 2*mu_in, 2*mu*(dim - 1)]]
    rhs = [0.0, (3*lam_in + 2*mu_in)*e0]
    return np.linalg.solve(matrix, rhs)[1]


for dim in (2, 3):
    assert abs(edge_strain(dim) - e0*(1 + nu)/(dim*(1 - nu))) < 1e-13
K_wire = edge_strain(2)*area/np.pi
K_dot_per_volume = edge_strain(3)*3/(4*np.pi)

# ---------- half-space field: equilibrium and free surface ----------
X, Y, Z, D, N = sp.symbols('x y z d nu', real=True)
coords = (X, Y, Z)


def half_space_field(potential):
    source, image = potential(Z - D), potential(Z + D)
    mirror = (1, 1, -1)
    return [sp.diff(source, c) + (3 - 4*N)*m*sp.diff(image, c)
            + 2*Z*sp.diff(image, c, Z) for c, m in zip(coords, mirror)]


fields = {
    'wire': half_space_field(lambda h: sp.log(X**2 + h**2)/2),
    'dot': half_space_field(lambda h: -1/sp.sqrt(X**2 + Y**2 + h**2)),
}
surface_xx, surface_yy = {}, {}
worst_residual = 0.0
for name, u in fields.items():
    div = sum(sp.diff(ui, c) for ui, c in zip(u, coords))
    balance = [(1 - 2*N)*sum(sp.diff(ui, c, 2) for c in coords)
               + sp.diff(div, ci) for ui, ci in zip(u, coords)]
    traction = [sp.diff(u[0], Z) + sp.diff(u[2], X),
                sp.diff(u[1], Z) + sp.diff(u[2], Y),
                N*div + (1 - 2*N)*sp.diff(u[2], Z)]
    args = (X, Y, Z, D, N)
    f_balance = sp.lambdify(args, balance, 'mpmath')
    f_traction = sp.lambdify(args, traction, 'mpmath')
    for point in (('0.3', '0.7', '0.4'), ('-1.2', '0.5', '2.1')):
        for ratio in ('0.2', '0.3'):
            px, py, pz = map(mp.mpf, point)
            dd, nn = mp.mpf('1.1'), mp.mpf(ratio)
            values = list(f_balance(px, py, pz, dd, nn))
            values += list(f_traction(px, py, mp.mpf(0), dd, nn))
            worst_residual = max(worst_residual,
                                 max(float(abs(v)) for v in values))
    surface_xx[name] = sp.lambdify((X, Y, D, N),
                                   sp.diff(u[0], X).subs(Z, 0), 'numpy')
    surface_yy[name] = sp.lambdify((X, Y, D, N),
                                   sp.diff(u[1], Y).subs(Z, 0), 'numpy')
assert worst_residual < 1e-22

# ---------- surface strain: field, formula, and row of dots ----------
overhead = wire_strain(0.0, depth)


def row_of_dots(x, d, half_length=np.inf, component=surface_xx):
    f = component['dot']
    val = quad(lambda t: f(x, t*d, d, nu)*d, 0, half_length/d,
               epsabs=1e-14, epsrel=1e-10, limit=200)[0]
    return 2*K_dot_per_volume*area*val


for x in (0.0, 7.0, 20.0, 33.0):
    direct = K_wire*surface_xx['wire'](x, 0.0, depth, nu)
    assert abs(direct - wire_strain(x, depth)) < 1e-12
    assert abs(row_of_dots(x, depth) - wire_strain(x, depth)) < 1e-7*overhead
    trace = K_dot_per_volume*dot_volume*(
        surface_xx['dot'](x, 5.0, depth, nu)
        + surface_yy['dot'](x, 5.0, depth, nu))
    assert abs(trace - dot_trace(np.hypot(x, 5.0), depth)) < 1e-12
assert abs(row_of_dots(6.0, depth, component=surface_yy)) < 1e-7*overhead

wire_depth_ratio = row_of_dots(0, depth)/row_of_dots(0, 2*depth)
dot_depth_ratio = (surface_xx['dot'](0.0, 0.0, depth, nu)
                   / surface_xx['dot'](0.0, 0.0, 2*depth, nu))
assert abs(wire_depth_ratio - 4) < 1e-6 and abs(dot_depth_ratio - 8) < 1e-9
wire_zero = brentq(lambda x: row_of_dots(x, depth), 10, 35)
dot_zero = brentq(lambda x: surface_xx['dot'](x, 0.0, depth, nu)
                  + surface_yy['dot'](x, 0.0, depth, nu), 10, 45)
assert abs(wire_zero/depth - 1) < 1e-6
assert abs(dot_zero/depth - np.sqrt(2)) < 1e-9

lowest = minimize_scalar(lambda t: wire_strain(t*depth, depth)/overhead,
                         bounds=(0.5, 4), method='bounded',
                         options={'xatol': 1e-9})
assert abs(lowest.x - np.sqrt(3)) < 1e-5 and abs(lowest.fun + 1/8) < 1e-10
net = quad(lambda t: wire_strain(t*depth, depth)/overhead, 0, np.inf)[0]
assert abs(net) < 1e-7

# ---------- finite cross-sections ----------
nodes, weights = np.polynomial.legendre.leggauss(40)
radius = 0.8*depth
r = 0.5*radius*(nodes + 1)
angles = 2*np.pi*np.arange(400)/400
rr, aa = np.meshgrid(r, angles, indexing='ij')
for x in (0.0, 13.0):
    kernel = wire_strain(x - rr*np.cos(aa), depth + rr*np.sin(aa), 1.0)
    disk = np.sum(0.5*radius*weights*r*kernel.mean(axis=1))*2*np.pi
    point_line = wire_strain(x, depth, np.pi*radius**2)
    assert abs(disk - point_line) < 1e-8*wire_strain(0, depth, np.pi*radius**2)


def flat_wire_strain(x):
    xs, zs = np.meshgrid(0.5*width*nodes, 0.5*height*nodes, indexing='ij')
    w2 = np.outer(weights, weights)/4
    return float(np.sum(w2*wire_strain(x - xs, depth + zs)))


flat_ratio = flat_wire_strain(0.0)/overhead
flat_zero = brentq(flat_wire_strain, 0.5*depth, 2*depth)

# ---------- finite length and softer round wire ----------
finite_xx = row_of_dots(0.0, depth, length/2)/overhead
finite_yy = row_of_dots(0.0, depth, length/2, surface_yy)/overhead
soft_factor = edge_strain(2, soft_ratio)/edge_strain(2)


# ---------- anisotropic half-space by Fourier modes and reciprocity ----------
def anisotropic_strain(c11, c13, c33, c55, bulk_sum):
    """Surface strain_xx(s, d); bulk_sum*e0 is the isotropic eigenstress."""
    quartic = [c33*c55, 0, c11*c33 + c55**2 - (c13 + c55)**2, 0, c11*c55]
    p = np.roots(quartic).astype(complex)
    p = p[p.imag > 0]
    assert len(p) == 2
    vx, vz = -(c13 + c55)*p, c11 + c55*p**2
    # surface tractions of the two decaying modes, loaded by a unit x force
    tractions = np.array([c55*(p*vx + vz), c13*vx + c33*p*vz])
    b = np.linalg.solve(tractions, np.array([-1.0, 0.0], complex))
    g = b*(vx + p*vz)

    def strain(s, d):
        return bulk_sum*e0*area/np.pi*float(
            np.real(np.sum(1j*g/(p*d - s)**2)))
    return strain


lam_iso, mu_iso = 2*nu/(1 - 2*nu), 1.0
near_iso = anisotropic_strain(lam_iso + 2, lam_iso, lam_iso + 2,
                              mu_iso*(1 + 1e-4), 3*lam_iso + 2)
# the shear constant is detuned by 1e-4 to split a double root
iso_error = max(abs(near_iso(x, depth) - wire_strain(x, depth))/overhead
                for x in (0.0, 8.0, 20.0, 40.0))
assert iso_error < 1e-3

bulk_sum = C11 + 2*C12
orientations = {
    '[010]': anisotropic_strain(C11, C12, C11, C44, bulk_sum),
    '[1-10]': anisotropic_strain((C11 + C12 + 2*C44)/2, C12, C11, C44,
                                 bulk_sum),
}
aniso = {}
for name, f in orientations.items():
    grid = np.linspace(0, 4*depth, 4001)
    vals = np.array([f(s, depth) for s in grid])
    first = int(np.where(vals[:-1]*vals[1:] < 0)[0][0])
    zero = brentq(lambda s: f(s, depth), grid[first], grid[first + 1])
    top = int(np.argmax(vals))
    aniso[name] = (vals[0]/overhead, zero/depth, grid[top]/depth,
                   vals[top]/vals[0])
assert abs(aniso['[010]'][1] - 1) < 1e-6

# ---------- energy bias for a thin coherent layer overhead ----------
# the layer is as stiff as the half-space; a softer layer, such as InAs on GaAs,
# has a smaller bias
gpa = 1e9*1e-27/constants.e
E = young_gpa*gpa
lam, mu = E*nu/((1 + nu)*(1 - 2*nu)), E/(2*(1 + nu))


def layer_energy(ex, ey):
    def w(ez):
        return lam/2*(ex + ey + ez)**2 + mu*(ex**2 + ey**2 + ez**2)
    return minimize_scalar(w).fun


bias = layer_energy(overhead - e0, -e0) - layer_energy(-e0, -e0)
bias_formula = -E*e0*overhead/(1 - nu) + E*overhead**2/(2*(1 - nu**2))
assert abs(bias/bias_formula - 1) < 1e-6
pair_bias = bias*pair_volume
kT = constants.k*temperature/constants.e

# ---------- output ----------
print(f"misfit e0 = {e0:.2f}, Poisson ratio = {nu:.2f}")
print(f"wire width = {width:.0f} nm, height = {height:.0f} nm")
print(f"cross-section area = {area:.0f} nm^2, depth = {depth:.0f} nm")
print(f"source strength K of wire = {K_wire:.4f} nm^2")
print(f"largest field residual (unit K) = {worst_residual:.1e}")
print(f"overhead wire strain = {overhead:.6f} = {100*overhead:.4f} %")
print(f"overhead strain at double depth = {wire_strain(0, 2*depth):.6f}")
for t in (0.5, 1.0, 1.5, 2.0, 3.0):
    print(f"strain at x = {t*depth:.0f} nm: {wire_strain(t*depth, depth):.6f}")
print(f"wire sign change from row of dots = {wire_zero:.4f} nm")
print(f"lowest strain at x/d = {lowest.x:.4f}, "
      f"ratio to overhead = {lowest.fun:.4f}")
print(f"wire: strain(d)/strain(2d) = {wire_depth_ratio:.4f}")
print(f"dot: strain(d)/strain(2d) = {dot_depth_ratio:.4f}")
print(f"dot volume = {dot_volume:.0f} nm^3")
print(f"dot overhead strain_xx+strain_yy = {dot_trace(0, depth):.6f}")
print(f"dot sign change = {dot_zero:.4f} nm")
print(f"near-isotropic Fourier check, error/overhead = {iso_error:.1e}")
print(f"Young modulus = {young_gpa:.0f} GPa, used as {E:.1f} eV/nm^3")
print(f"energy density bias overhead = {bias:.4f} eV/nm^3")
print(f"volume per atom pair = {pair_volume:.2f} nm^3")
print(f"energy bias per atom pair = {pair_bias:.5f} eV")
print(f"kT at {temperature:.0f} K = {kT:.5f} eV")
print(f"pairs needed for a bias of kT = {kT/abs(pair_bias):.1f}")
print(f"flat section: overhead ratio to line = {flat_ratio:.4f}")
print(f"flat section: sign change = {flat_zero:.3f} nm")
print(f"wire length {length:.0f} nm: strain_xx ratio = {finite_xx:.4f}")
print(f"wire length {length:.0f} nm: strain_yy/overhead = {finite_yy:.4f}")
print(f"round wire (not the flat strip), stiffness ratio {soft_ratio:.1f}: "
      f"source factor = {soft_factor:.4f}")
print(f"cubic constants C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"anisotropy ratio 2C44/(C11-C12) = {2*C44/(C11 - C12):.3f}")
for name, (ratio, zero, top, gain) in aniso.items():
    print(f"wire {name}: overhead ratio to isotropic = {ratio:.4f}")
    print(f"wire {name}: sign change at x/d = {zero:.4f}")
    print(f"wire {name}: maximum at x/d = {top:.3f}, "
          f"max/overhead = {gain:.4f}")
print("finished without a failed check")
```

Printed output:

```
misfit e0 = 0.07, Poisson ratio = 0.30
wire width = 12 nm, height = 2 nm
cross-section area = 24 nm^2, depth = 20 nm
source strength K of wire = 0.4966 nm^2
largest field residual (unit K) = 4.3e-30
overhead wire strain = 0.003476 = 0.3476 %
overhead strain at double depth = 0.000869
strain at x = 10 nm: 0.001668
strain at x = 20 nm: 0.000000
strain at x = 30 nm: -0.000411
strain at x = 40 nm: -0.000417
strain at x = 60 nm: -0.000278
wire sign change from row of dots = 20.0000 nm
lowest strain at x/d = 1.7321, ratio to overhead = -0.1250
wire: strain(d)/strain(2d) = 4.0000
dot: strain(d)/strain(2d) = 8.0000
dot volume = 288 nm^3
dot overhead strain_xx+strain_yy = 0.002086
dot sign change = 28.2843 nm
near-isotropic Fourier check, error/overhead = 4.1e-05
Young modulus = 85 GPa, used as 530.5 eV/nm^3
energy density bias overhead = -0.1809 eV/nm^3
volume per atom pair = 0.05 nm^3
energy bias per atom pair = -0.00904 eV
kT at 770 K = 0.06635 eV
pairs needed for a bias of kT = 7.3
flat section: overhead ratio to line = 0.9193
flat section: sign change = 20.857 nm
wire length 300 nm: strain_xx ratio = 0.9912
wire length 300 nm: strain_yy/overhead = 0.0173
round wire (not the flat strip), stiffness ratio 0.6: source factor = 0.8400
cubic constants C11, C12, C44 = 120, 55, 60 GPa
anisotropy ratio 2C44/(C11-C12) = 1.846
wire [010]: overhead ratio to isotropic = 0.8249
wire [010]: sign change at x/d = 1.0000
wire [010]: maximum at x/d = 0.302, max/overhead = 1.0443
wire [1-10]: overhead ratio to isotropic = 0.8289
wire [1-10]: sign change at x/d = 0.9776
wire [1-10]: maximum at x/d = 0.000, max/overhead = 1.0000
finished without a failed check
```
